Statement under comment: Below its reconstruction temperature T_c, a flat reconstructed facet coexists with an unreconstructed vicinal surface of slope p_c = (Δ/2g)^(1/3). As T rises to T_c, p_c vanishes as (T_c − T)^(1/3).

Each comment below takes up one phrase or one silent step of this statement.

1. "Slope" and the area to which free energy refers

Let the flat facet define the reference plane. All steps run parallel to one direction, so the surface height varies along one coordinate. A surface tilted by the angle θ has slope p = tan θ. If γ is its free energy per true area, its free energy per area projected on the reference plane is

f(p) = γ/cos θ = γ √(1 + p²).

The projected area is the useful one because it adds up to a fixed total. Suppose the surface splits into domains i with projected area fractions w_i and slopes p_i. The total projected area and the total height difference between the ends of the sample are fixed, so

Σ w_i = 1,  Σ w_i p_i = p̄,

where p̄ is the mean slope set by the miscut. The free energy per projected area is then

F = Σ w_i f_i.

This is linear in the fractions, and the tangent construction rests on that linearity. Two premises enter here. The domains are large, so that the free energy of their boundaries and the elastic interaction between domains are left out. The bulk crystal serves as a reservoir of atoms, and f is the excess free energy at fixed temperature and bulk chemical potential. The two phases may therefore differ in their number of surface atoms per area without a further constraint.

2. "Reconstructed facet" and "unreconstructed vicinal surface": two branches

The unreconstructed surface has, for p ≥ 0,

f(p) = f₀ + βp/h + gp³.

Here f₀ is the free energy per area of the unreconstructed terrace, h the step height, β ≥ 0 the free energy per length of an isolated step, and g > 0 the coefficient of step repulsion. A slope p means p/h steps per length, which gives the linear term.

The reconstructed phase is confined to broad terraces. The model expresses this by a single point at p = 0, with free energy

f_R = f₀ − Δ,  Δ > 0 for T < T_c.

The reconstruction thus lowers the free energy of the facet and leaves the vicinal branch as it was. Comment 7 states what this premise demands of steps on a reconstructed terrace. For steps of the opposite sense, p < 0, the free energy is taken to be at least f₀.

3. Why the repulsion enters as p³

Take straight, equidistant steps on an isotropic elastic half-space. Let each step exert two opposite in-plane line forces on the surface, +F and −F per length, perpendicular to the step and a distance a apart. Its force dipole per length is D = Fa.

For a tangential line force on such a half-space in plane strain, the Flamant solution gives the surface displacement along the force, per unit force, as

G(x) = −c ln|x| + constant,  c = 2(1 − ν²)/(πE),

with Young's modulus E and Poisson's ratio ν. For fixed forces, the elastic energy plus the potential energy of the loads contains the interaction −F₁F₂G for each pair of forces. Two equal dipoles at distance x contain four such pairs: two like pairs at distance x, and unlike pairs at x + a and x − a. Hence

U(x) = F²[G(x + a) + G(x − a) − 2G(x)].

The constant in G cancels. Let a → 0 at fixed D. The bracket becomes a²G″(x), and G″(x) = c/x², so

U(x) = A/x²,  A = cD² = 2(1 − ν²)D²/(πE).

The sign is positive: equal steps repel. Since D enters squared, reversing both force pairs changes nothing.

In a train of spacing ℓ = h/p, every step has neighbours at ±ℓ, ±2ℓ, and so on. Half of each pair energy belongs to each partner, so the energy per length of one step is

½ · 2 Σ A/(nℓ)² = (A/ℓ²) Σ 1/n² = π²A/(6ℓ²),

where n runs from 1 to infinity. Multiplying by the step density 1/ℓ = p/h gives the energy per projected area:

π²A/(6ℓ³) = gp³,  g = π²A/(6h³).

Two powers of p come from the inverse-square repulsion, and the third comes from the number of steps.

4. "Coexists": finding the slope by minimisation

Let a fraction w of the projected area be vicinal with slope p, and let the remainder be reconstructed facet. The facet contributes no height difference, so wp = p̄, or w = p̄/p. Since w cannot exceed 1, p ≥ p̄. The free energy of the mixture is

F(p) = (1 − w)(f₀ − Δ) + w f(p)
  = f₀ − Δ + p̄ [f(p) − f₀ + Δ]/p
  = f₀ − Δ + p̄ R(p),

R(p) = Δ/p + β/h + gp².

R is the slope of the chord that joins the facet point to the vicinal curve. At fixed p̄, the smallest F belongs to the smallest R. Its derivatives are

R′(p) = −Δ/p² + 2gp,
R″(p) = 2Δ/p³ + 2g > 0.

R′ vanishes at

p_c³ = Δ/(2g),  p_c = (Δ/2g)^(1/3),

and the positive second derivative makes this the minimum for all p > 0.

The bound p ≥ p̄ decides between two cases. If p̄ < p_c, the minimum is accessible: the surface separates into facet and vicinal regions of slope p_c, with vicinal fraction w = p̄/p_c. If p̄ ≥ p_c, R grows throughout the accessible range. The least value then lies at p = p̄, where w = 1, and the surface stays uniform.

The competition is visible in R. The term Δ/p favours steep vicinal regions, because they leave more area for the facet. The term gp² penalises the crowding of steps. The number of steps is fixed by p̄, so their isolated free energy, β/h in R, is the same for every choice of p. This is why β is absent from p_c.

5. The tangent, and why its intercept carries the factor 2

The condition R′ = 0 is the tangent condition in another form. The tangent to the vicinal curve at p meets the axis p = 0 at

f(p) − p f′(p) = f₀ + βp/h + gp³ − p(β/h + 3gp²)
  = f₀ − 2gp³.

The linear term cancels. Of the cubic term, one part minus three parts remains, which gives −2. Equating the intercept to f₀ − Δ returns 2gp_c³ = Δ.

Coexistence does not mean equal f in the two phases. With β ≥ 0 and g > 0, f(p) ≥ f₀ > f₀ − Δ, so that equation has no solution. The phases share the intercept f − pf′, because projected area can pass from one region to the other while its total is fixed.

The facet point is a single point with a corner in the free energy, so no derivative is to be matched there. The tangency condition applies at the vicinal end alone.

6. No other mixture does better

Comment 4 compared mixtures of the facet with one vicinal slope. To include mixtures of any number of domains, consider the line

L(q) = f₀ − Δ + mq,  m = β/h + 3gp_c².

On the vicinal branch, q ≥ 0, use Δ = 2gp_c³:

f(q) − L(q) = gq³ − 3gp_c²q + 2gp_c³
  = g(q − p_c)²(q + 2p_c) ≥ 0.

At the facet point L equals the free energy. For q < 0 the line lies below f₀ − Δ because m > 0, while the free energy there is at least f₀. The line therefore lies nowhere above an available state.

For any mixture with mean slope p̄ it follows that

F = Σ w_i f_i ≥ Σ w_i L(p_i) = L(p̄).

Equality requires every domain to sit where the line touches: at the facet or at slope p_c. For 0 < p̄ < p_c the separated state of comment 4 reaches this bound, so it is the equilibrium state of the model. Its gain over a uniform unreconstructed surface of slope p̄ is

f(p̄) − L(p̄) = g(p_c − p̄)²(p̄ + 2p_c).

At p̄ = 0 this is 2gp_c³ = Δ, as it must be. At p̄ = p_c it is zero.

7. "Confined to broad terraces": the condition on β_R

Now let the reconstructed terrace carry steps too, with free energy β_R per length and repulsion coefficient g_R ≥ 0:

f_R(p) = f₀ − Δ + β_R p/h + g_R p³.

Compare this branch with the line L:

f_R(p) − L(p) = (β_R/h − m)p + g_R p³.

If β_R/h ≥ m, the difference is nowhere negative for p ≥ 0, and the coexistence found above stands. If β_R/h < m, the linear term makes the difference negative at small enough p. The reconstructed phase would then take up steps, and the coexistence would have to be found anew. The condition for a step-free facet is therefore

β_R − β ≥ 3hgp_c².

The reconstruction must make a step more costly by at least this amount. The right side is proportional to p_c² and vanishes at T_c. If β_R − β tends to a positive value at T_c, the condition is met throughout some interval below T_c.

8. "Vanishes as (T_c − T)^(1/3)": where the exponent arises

Let S₀ and S_R be the surface excess entropies per area of the unreconstructed and the reconstructed flat surface. Each excess entropy is taken relative to the same number of atoms in the one-component bulk crystal. At fixed bulk pressure, and with thermal expansion left out, each is then minus the temperature derivative of the corresponding free energy. With Δ = f₀ − f_R,

dΔ/dT = −S₀ + S_R = −s,  s = S₀ − S_R.

At T_c the two free energies are equal, so Δ = 0. The premise is a first-order transition: the two free energies cross with different slopes, and s > 0 at T_c. Taylor expansion then gives

Δ = s(T_c − T) + terms of order (T_c − T)².

Let g be continuous and positive at T_c. Then

p_c³/(T_c − T) = Δ/[2g(T_c − T)] → s/(2g(T_c))  as T → T_c from below,

and therefore

p_c ≈ [s/(2g(T_c))]^(1/3) (T_c − T)^(1/3).

The cube root comes from the cubic repulsion, while the first power under the root comes from the finite entropy difference. If Δ instead vanished as (T_c − T)^n, the same steps would give the exponent n/3.

With constant s and g the derivative is

dp_c/dT = −p_c/[3(T_c − T)].

It grows without bound at T_c, since p_c falls as the cube root while the denominator falls linearly. The coexistence boundary, drawn as slope against temperature, meets the line p = 0 vertically.

9. The same boundary read at fixed miscut

A given sample has fixed p̄, and temperature is the variable. Facets appear on cooling when p_c reaches p̄. With constant s and g this happens at the distance

T_c − T_f = 2gp̄³/s

below T_c. The shift is cubic in the miscut. Doubling p̄ multiplies it by eight.

Just below T_f the vicinal fraction p̄/p_c is close to 1, so the facet fraction starts from zero. On further cooling p_c grows, and the facet fraction 1 − p̄/p_c grows with it. The reconstructed area thus increases continuously on a miscut surface, although the flat surface has a first-order transition.

10. Numbers for a model of vicinal Au(111)

The elastic constants are compiled room-temperature values for Au (Blaschke): C₁₁ = 192.44 GPa, C₁₂ = 162.98 GPa and C₄₄ = 42 GPa. The model replaces the cubic crystal by an isotropic one with the Voigt averages

G_V = (C₁₁ − C₁₂ + 3C₄₄)/5 = 31.1 GPa,
B_V = (C₁₁ + 2C₁₂)/3 = 173 GPa,
ν = (3B_V − 2G_V)/(6B_V + 2G_V) = 0.415,

and keeps them at these values at all temperatures considered.

The other material parameters are assumed: step height h = 0.24 nm, force dipole per step length D = 5 × 10⁻¹⁰ N, transition temperature T_c = 1100 K and entropy difference s = 2 × 10⁻⁶ J/(m² K). The assumed excess β_R − β satisfies the condition of comment 7. The chosen conditions are T = 1050 K and a mean slope p̄ = 0.03.

Step repulsion. Since E = 2G_V(1 + ν), the coefficient of comment 3 becomes

A = (1 − ν)D²/(πG_V) = 9.34 meV nm,
g = π²A/(6h³) = 0.178 J/m².

Facet free energy. At 50 K below the transition,

Δ = s(T_c − T) = 1.00 × 10⁻⁴ J/m².

Coexistence slope.

p_c = (Δ/2g)^(1/3) = 0.0655.

This is a tilt of 3.75 degrees, with a step spacing h/p_c = 3.67 nm in the vicinal regions.

Area fractions. The mean slope is smaller than p_c, so the surface separates. The vicinal fraction is p̄/p_c = 0.458, and the reconstructed facet covers the fraction 0.542. The gain over the uniform surface is 3.61 × 10⁻⁵ J/m².

Onset. At this miscut the facets appear 4.81 K below T_c.

Condition on the steps. For the facet to remain free of steps at T, β_R − β must be at least 3hgp_c² = 3.43 meV/nm.

These results belong to the model, since they rest on the assumed parameters. Their dependence on D is explicit: g is proportional to D², so p_c is proportional to D^(−2/3). Doubling D would multiply the coexistence slope by 0.630.